\section{Passivation and abrasion as rates in series}

A silicon wafer is polished in an alkaline silica slurry under pressure $p$ at sliding speed $v$. In the model used here, a reactive species of concentration $C$ converts bare silicon into a weakened surface film, and silica particles strip that film. Let $\theta$ be the fraction of the wafer area covered by film. Bare area is converted at the rate $k_1C$ per unit bare area, and film is stripped at the rate $k_2$ per unit covered area, with
\begin{equation}
k_2=c\,p\,v ,
\label{eq:k2}
\end{equation}
where $c$ is a constant. Bare silicon is neither dissolved nor abraded, and the film leaves by abrasion alone. One film cycle, conversion followed by stripping, lowers the surface element concerned by a thickness $d_0$ of silicon. The removal rate $RR$ is the thickness of silicon lost per unit time, averaged over the area. The result to be derived is
\begin{equation}
RR=d_0\,\frac{k_1C\,k_2}{k_1C+k_2},
\qquad
\tau=\frac{1}{k_1C+k_2},
\label{eq:result}
\end{equation}
where $RR$ is the steady value and $\tau$ the time constant with which it is approached. The abbreviations $a=k_1C$ and $b=k_2$ are used below. Both are constant in time during the derivations, which requires fixed $p$, $v$, $C$ and temperature.

\subsection{First derivation: balance of covered area}

The covered fraction grows by conversion of the bare fraction $1-\theta$ and shrinks by stripping:
\begin{equation}
\frac{d\theta}{dt}=a(1-\theta)-b\,\theta .
\label{eq:ode}
\end{equation}
Collecting the terms in $\theta$ and multiplying by $e^{(a+b)t}$ gives
\begin{equation}
\frac{d}{dt}\left[\theta\,e^{(a+b)t}\right]=a\,e^{(a+b)t}.
\end{equation}
Integration from $0$ to $t$, followed by division by $e^{(a+b)t}$, yields
\begin{equation}
\theta(t)=\frac{a}{a+b}\left[1-e^{-(a+b)t}\right]+\theta(0)\,e^{-(a+b)t}.
\label{eq:theta}
\end{equation}
Every initial coverage therefore relaxes with the time constant $\tau=1/(a+b)$ to
\begin{equation}
\theta_\infty=\frac{a}{a+b}.
\label{eq:thss}
\end{equation}
In a time $dt$ the fraction $b\,\theta\,dt$ of the area completes a film cycle, and each completed cycle removes $d_0$. Hence
\begin{equation}
RR(t)=d_0\,b\,\theta(t),
\label{eq:rrtheta}
\end{equation}
and inserting Eq.~(\ref{eq:thss}) gives the steady rate in Eq.~(\ref{eq:result}).

\subsection{Second derivation: cycles of one surface element}

Now follow a single surface element and count its film cycles. It starts bare at $t=0$. The waiting time until conversion has the probability density $a\,e^{-at}$, and the subsequent waiting time until stripping has the density $b\,e^{-bt}$. All waiting times are independent. Their Laplace transforms are
\begin{equation}
\int_0^\infty e^{-st}a\,e^{-at}\,dt=\frac{a}{s+a},
\qquad
\int_0^\infty e^{-st}b\,e^{-bt}\,dt=\frac{b}{s+b},
\end{equation}
for $s>0$. The duration of a cycle is the sum of the two waiting times, so its density has the transform
\begin{equation}
\hat f(s)=\frac{ab}{(s+a)(s+b)} .
\end{equation}
The time of the $n$th stripping event is the sum of $n$ independent cycle durations, and its density has the transform $\hat f^{\,n}$. Let $m(t)$ be the expected number of stripping events per unit time. It is the sum of these densities over $n$. Since $0<\hat f<1$ for $s>0$, the geometric series converges:
\begin{equation}
\hat m(s)=\sum_{n=1}^{\infty}\hat f^{\,n}
=\frac{\hat f}{1-\hat f}
=\frac{ab}{(s+a)(s+b)-ab}
=\frac{ab}{s(s+a+b)} .
\label{eq:mhat}
\end{equation}
Partial fractions give
\begin{equation}
\hat m(s)=\frac{ab}{a+b}\left[\frac1s-\frac{1}{s+a+b}\right],
\end{equation}
and inversion term by term gives
\begin{equation}
m(t)=\frac{ab}{a+b}\left[1-e^{-(a+b)t}\right].
\label{eq:m}
\end{equation}
The area average over many statistically identical elements is $RR(t)=d_0\,m(t)$. Its long-time value and its time constant are those of Eq.~(\ref{eq:result}). The steady rate can also be written
\begin{equation}
RR=\frac{d_0}{1/a+1/b},
\label{eq:series}
\end{equation}
which is the thickness per cycle divided by the mean duration of a cycle. The mean times for conversion and stripping add, as resistances in series do.

\subsection{What each route assumes}

Both routes assume constant $a$ and $b$, a fixed thickness $d_0$ per cycle, and no removal outside the cycle.

The first route assumes in addition that the conversion flux is proportional to $1-\theta$ and the stripping flux to $\theta$. The stripping rate of a piece of film thus does not depend on its age. The route uses this assumption for the steady state and for the transient alike.

The second route assumes independent waiting times with exponential densities. For the steady rate the exponential form can be dropped: by the elementary renewal theorem, independent and identically distributed cycles of finite mean duration $\langle t_{\rm c}\rangle$ occur at the long-time rate $1/\langle t_{\rm c}\rangle$. Equation~(\ref{eq:series}) then holds with $1/a$ and $1/b$ read as mean waiting times.

The time constant does need the exponential form. Suppose that stripping takes two successive particle contacts, each with an exponential waiting time of mean $1/(2b)$. The mean stripping time is still $1/b$, but its density has the transform $[2b/(s+2b)]^2$, and Eq.~(\ref{eq:mhat}) is replaced by
\begin{equation}
\hat m(s)=\frac{4ab^2}{s\left[s^2+(a+4b)s+4b(a+b)\right]} .
\label{eq:erlang}
\end{equation}
The quadratic has positive coefficients, so its roots have negative real parts and $m(t)$ tends to $\lim_{s\to0}s\,\hat m(s)=ab/(a+b)$, as before. Its discriminant is $a(a-8b)$. For $a<8b$ the roots are complex, and the approach to the steady rate is a damped oscillation instead of a single exponential.

\subsection{Limits}

From Eqs.~(\ref{eq:result}) and (\ref{eq:thss}),
\begin{equation}
\frac{RR}{d_0k_2}=\theta_\infty,
\qquad
\frac{RR}{d_0k_1C}=1-\theta_\infty .
\end{equation}
For $k_2\ll k_1C$ the surface is almost fully covered and $RR\to d_0\,c\,p\,v$. This is Preston's law, with Preston coefficient $d_0c$. For $k_2\gg k_1C$ the surface is almost bare and $RR$ saturates at $d_0k_1C$, provided that the temperature is fixed.

\subsection{Frictional heating in a stock polish}

Let the friction coefficient be $\mu$, and let all the frictional power per area, $\mu p v$, flow through a wafer of thickness $L$ and thermal conductivity $\kappa$ into a carrier at temperature $T_{\rm b}$. The contact between wafer and carrier has the thermal conductance $h$ per area. Steady one-dimensional conduction gives the temperature $T$ of the polished surface,
\begin{equation}
T=T_{\rm b}+\Delta T,\qquad
\Delta T=\mu p v\left(\frac{L}{\kappa}+\frac1h\right).
\label{eq:heat}
\end{equation}
Let $c$ and $d_0$ be independent of temperature, and let $k_1$ follow the Arrhenius law with activation energy $E_{\rm a}$:
\begin{equation}
k_1(T)=k_1(T_{\rm b})\exp\left[\frac{E_{\rm a}}{k_{\rm B}}\left(\frac1{T_{\rm b}}-\frac1T\right)\right].
\label{eq:arr}
\end{equation}
The steady rate in Eq.~(\ref{eq:result}) applies once $T$ is steady, with $k_1$ taken at $T$.

The conditions are $p=$ 30~kPa, $v=$ 1.0~m/s, $L=$ 0.775~mm and $T_{\rm b}=$ 300~K. For silicon, $\kappa=$ 130~W/(m\,K) (compiled value, Ioffe Institute, temperature not stated). The remaining parameters are assumed: $\mu=$ 0.4, $h=$ 1000~W/(m$^2$\,K), $E_{\rm a}=$ 0.5~eV, $k_1C=$ 40~s$^{-1}$ at $T_{\rm b}$, $c=$ 0.002~Pa$^{-1}$\,m$^{-1}$ and $d_0=$ 0.5~nm. The rates that follow are therefore those of the model.

Equation~(\ref{eq:k2}) gives $k_2=$ 60.0~s$^{-1}$. The surface warms by $\Delta T=$ 12.1~K, of which the drop across the silicon, 0.0715~K, is less than one hundredth. The results with the surface held at $T_{\rm b}$ and with heating are:

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & Surface at $T_{\rm b}$ & With heating\\
\hline
$k_1C$ (s$^{-1}$) & 40 & 84.5\\
$\theta_\infty$ & 0.400 & 0.585\\
$RR$ (nm/s) & 12.0 & 17.5\\
$\tau$ (ms) & 10.0 & 6.92\\
\hline
\end{tabular}
\end{center}

Heating multiplies $k_1$ by 2.11 but $RR$ by the smaller factor 1.46, because it shortens just one of the two mean times in Eq.~(\ref{eq:series}).

Heating also changes the dependence on $pv$. At fixed $C$, Eqs.~(\ref{eq:heat}) and (\ref{eq:arr}) give
\begin{equation}
\eta\equiv\frac{d\ln k_1}{d\ln(pv)}=\frac{E_{\rm a}\,\Delta T}{k_{\rm B}T^2}.
\end{equation}
Differentiating $\ln RR=\ln d_0+\ln a+\ln b-\ln(a+b)$ with $d\ln b/d\ln(pv)=1$ leads to
\begin{equation}
\frac{d\ln RR}{d\ln(pv)}=\frac{k_1C+\eta\,k_2}{k_1C+k_2}.
\label{eq:slope}
\end{equation}
In the heated model state $\eta=$ 0.719, and the logarithmic slope is 0.883. Without the change of $k_1$, that is with $\eta=0$ at the same rates, it would be 0.585. For $\eta=1$ the slope equals one whatever the ratio $k_2/k_1C$. A local slope of one therefore identifies the Prestonian limit $k_2\ll k_1C$ if the surface temperature is held fixed, but not if it rises with $pv$.